# Phonon drag of a two-dimensional electron gas by bulk phonons

A temperature gradient makes phonons flow from hot to cold, and these phonons push electrons along. This page derives the resulting drag thermopower $S_g$ of an inversion layer, its low-temperature power laws, and the condition for a maximum of $|S_g|/T^3$. It ends with a model silicon (100) MOSFET.

## Premises and conventions

1. Electrons have charge $-e$ and occupy one subband with isotropic in-plane mass $m$ and degeneracy $g$ (spin times valleys). Their sheet density is $n=gk_F^2/4\pi$, and $v_F=\hbar k_F/m$.
2. The phonons are bulk plane waves with wave vector $\mathbf Q=(\mathbf q,q_z)$, where $\mathbf q$ lies in the plane of the gas. One longitudinal mode is kept, with $\omega=vQ$ in all directions.
3. Boundary scattering gives every phonon the same mean free path $\Lambda$, hence the relaxation time $\Lambda/v$.
4. Other scattering of electrons is elastic with an energy-independent relaxation time $\tau$.
5. Results are to leading order in the electron-phonon coupling $|M|^2$, in $v/v_F$ and in $k_BT/\varepsilon_F$.
6. At zero current $\mathbf E=S\nabla T$. $S_g$ is the part of $S$ caused by the departure of the phonons from equilibrium.

## Step 1: the displaced phonons

With $N=1/(e^{\hbar\omega/k_BT}-1)$, the stationary phonon Boltzmann equation is

$$\mathbf v_Q\cdot\nabla T\,\frac{\partial N}{\partial T}=-\frac{v}{\Lambda}\,\delta N .$$

The in-plane part of the group velocity is $v\mathbf q/Q$, so

$$\delta N=-\Lambda\,\frac{\mathbf q\cdot\nabla T}{Q}\,\frac{\partial N}{\partial T}.$$

## Step 2: force on the electrons

Absorption takes an electron from $\mathbf k$ to $\mathbf k+\mathbf q$; emission does the reverse. For one pair of states the net absorption rate is proportional to

$$N f_{\mathbf k}(1-f_{\mathbf k+\mathbf q})-(N+1)f_{\mathbf k+\mathbf q}(1-f_{\mathbf k})
=N(f_{\mathbf k}-f_{\mathbf k+\mathbf q})-f_{\mathbf k+\mathbf q}(1-f_{\mathbf k}).$$

It vanishes in equilibrium. A change $\delta N$ therefore gives the net rate $\Gamma_Q\,\delta N$, with

$$\Gamma_Q=\frac{2\pi}{\hbar}|M_Q|^2\,g\sum_{\mathbf k}(f_{\mathbf k}-f_{\mathbf k+\mathbf q})\,\delta(\varepsilon_{\mathbf k+\mathbf q}-\varepsilon_{\mathbf k}-\hbar\omega).$$

Each net absorption delivers momentum $\hbar\mathbf q$. The force per area is $\mathbf F=A^{-1}\sum_Q\hbar\mathbf q\,\Gamma_Q\,\delta N$. Averaging over the in-plane angle replaces $q_x^2$ by $q^2/2$:

$$\mathbf F=-\nabla T\,\frac{\Lambda}{2A}\sum_Q\frac{\hbar q^2}{Q}\,\frac{\partial N}{\partial T}\,\Gamma_Q .$$

For drift velocity $\mathbf u$ the momentum balance reads $-ne\mathbf E+\mathbf F-nm\mathbf u/\tau=0$. At zero current $\mathbf u=0$, so $\mathbf E=\mathbf F/(ne)$ and

$$S_g=-\frac{\Lambda}{2neA}\sum_Q\frac{\hbar q^2}{Q}\,\frac{\partial N}{\partial T}\,\Gamma_Q. \tag{1}$$

The time $\tau$ has dropped out.

## Step 3: link to the acoustic mobility

Let the phonons now be in equilibrium and the electrons drift, $f_{\mathbf k}=f_0(\varepsilon_{\mathbf k}-\hbar\mathbf k\cdot\mathbf u)$. Fermi functions at energies $E$ and $E'$ obey

$$f_0(E')[1-f_0(E)]=[f_0(E)-f_0(E')]\,\frac{1}{e^{(E'-E)/k_BT}-1}.$$

Here $E'-E=\hbar\omega-\hbar\mathbf q\cdot\mathbf u$. The net absorption rate is then, to first order in $\mathbf u$,

$$\Gamma_Q\,[N(\omega)-N(\omega-\mathbf q\cdot\mathbf u)]=\Gamma_Q\,(\mathbf q\cdot\mathbf u)\,\frac{\partial N}{\partial\omega}.$$

Define $\mu_{ac}$ by the friction force per area $-(ne/\mu_{ac})\mathbf u$. The same angular average gives

$$\frac{ne}{\mu_{ac}}=\frac1A\sum_Q\frac{\hbar q^2}{2}\left(-\frac{\partial N}{\partial\omega}\right)\Gamma_Q .$$

Since $N$ depends on $\omega/T$ alone, $\partial N/\partial T=(\omega/T)(-\partial N/\partial\omega)$. Inserting this and $\omega=vQ$ into (1) yields

$$\boxed{S_g=-\frac{v\Lambda}{\mu_{ac}T}} \tag{2}$$

Under these premises the numerical factor is 1. With several independent modes, each having its own $v$, $\Lambda$ and $\mu_{ac}$, the forces add and so do the terms (2).

## Step 4: the electron sum

Let $\theta$ be the angle between $\mathbf k$ and $\mathbf q$. The delta function has the argument $a\cos\theta-b$, with $a=\hbar^2kq/m$ and $b=\hbar\omega-\hbar^2q^2/2m$. For $|b|<a$,

$$\int_0^{2\pi}\delta(a\cos\theta-b)\,d\theta=\frac{2}{\sqrt{a^2-b^2}} .$$

In units of $a/k$, $b$ equals $m\omega/\hbar q-q/2$. At $k=k_F$ the first term, divided by $k_F$, is $(v/v_F)(Q/q)$, and it drops out at leading order in $v/v_F$.

The difference of Fermi functions is concentrated at $\varepsilon_F$ and obeys $\int[f_0(\varepsilon)-f_0(\varepsilon+\hbar\omega)]\,d\varepsilon=\hbar\omega$. With $k\,dk=m\,d\varepsilon/\hbar^2$, the sum in $\Gamma_Q$, including $g$, becomes

$$\frac{gA m^2\omega}{2\pi^2\hbar^3\,q\,k_F\sqrt{1-(q/2k_F)^2}}\qquad(q<2k_F),$$

and zero for $q>2k_F$.

## Step 5: coupling and screening

Take the electron energy shift as $\Xi\,\nabla\cdot\mathbf u_{\rm lat}$, where $\mathbf u_{\rm lat}$ is the lattice displacement and $\Xi$ is the same in all occupied valleys. A phonon in volume $V=AL_z$ of density $\rho$ has squared amplitude $\hbar/2\rho\omega V$. Hence

$$|M_Q|^2=\frac{\hbar\,\Xi^2Q^2}{2\rho\omega V}\,\frac{|Z(q_z)|^2}{\epsilon(q)^2}.$$

For the subband density $b_0^3z^2e^{-b_0z}/2$, whose mean depth is $3/b_0$, the Fourier integral gives $|Z|^2=(1+q_z^2/b_0^2)^{-3}$.

Screening is treated as static, with the gas as a thin sheet between two half-spaces of mean dielectric constant $\kappa$. A total potential energy $U$ induces the density $\delta n=-DU$, with $D=gm/2\pi\hbar^2$. This density adds the energy $e^2\delta n/(2\kappa\varepsilon_0q)$ to the external one. Solving for $U$ shows that the external energy is divided by

$$\epsilon(q)=1+\frac{q_s}{q},\qquad q_s=\frac{e^2D}{2\kappa\varepsilon_0}.$$

## Step 6: the Cantrell–Butcher integral

Insert steps 4 and 5 into (1), together with

$$\sum_Q\to\frac{AL_z}{4\pi^2}\int q\,dq\int dq_z,\qquad \frac{\partial N}{\partial T}=\frac{\hbar vQ}{k_BT^2}N(N+1).$$

The factors $A$ and $L_z$ cancel. With $n=gk_F^2/4\pi$,

$$\boxed{S_g=-\frac{\Lambda\,\Xi^2m^2v}{4\pi^2e\rho\hbar k_F^3k_BT^2}\int_0^{2k_F}\!dq\int_{-\infty}^{\infty}\!dq_z\,\frac{q^2Q^2|Z|^2N(N+1)}{\epsilon^2\sqrt{1-(q/2k_F)^2}}} \tag{3}$$

This is the Cantrell–Butcher result in the degenerate, quasi-elastic limit. For evaluation, set $T_*=2\hbar vk_F/k_B$, $t=T/T_*$, $q=2k_F\sin\alpha$ and $q_z=2k_Fw$. The substitution removes the square root:

$$S_g=-C\,\frac{J(t)}{t^2},\qquad C=\frac{4\Lambda\,\Xi^2m^2k_Fk_B}{\pi^2e\rho\hbar^3v},$$

$$J=\int_0^{\pi/2}\!d\alpha\int_{-\infty}^{\infty}\!dw\,\sin^2\!\alpha\,(\sin^2\!\alpha+w^2)\,\frac{|Z|^2N(N+1)}{\epsilon^2}.$$

## Step 7: power laws

Let $x=\hbar vQ/k_BT$. The factor $N(N+1)$ cuts off the integrand exponentially at large $x$, so at low temperature the contributing $Q$ scale as $T$. As $T\to0$, $q$ becomes small against $2k_F$ and $q_s$, and $q_z$ small against $b_0$. Then $|Z|^2\to1$, the square root tends to 1, and $1/\epsilon^2\to q^2/q_s^2$.

In polar coordinates, $q=Q\sin\vartheta$ and $dq\,dq_z=Q\,dQ\,d\vartheta$. The radial integral has the power $x^7$, and

$$\int_0^\infty\frac{x^7e^x}{(e^x-1)^2}dx=7!\,\zeta(7),\qquad\int_0^\pi\sin^4\vartheta\,d\vartheta=\frac{3\pi}{8}.$$

Therefore

$$S_g\to-C\left(\frac{2k_F}{q_s}\right)^2\frac{3\pi}{8}\,7!\,\zeta(7)\left(\frac{T}{T_*}\right)^6. \tag{4}$$

Without screening, the factor $q^2$ is absent and two powers of $T$ are lost. A piezoelectric coupling replaces $\Xi^2Q^2$ by a function of the direction of $\mathbf Q$ alone, which removes two powers as well.

| Coupling | Screened | Unscreened |
|---|---|---|
| Deformation potential | $T^6$ | $T^4$ |
| Piezoelectric | $T^4$ | $T^2$ |

The diamond structure has inversion symmetry. A third-rank piezoelectric tensor changes sign under inversion and so vanishes, which leaves the first row for silicon.

## Step 8: the maximum of $|S_g|/T^3$

Write $N(N+1)=1/[4\sinh^2(x/2)]$. At fixed $\mathbf Q$, $x\propto1/T$, so the logarithmic derivative of this factor with respect to $T$ is $x\coth(x/2)$. The local exponent of (3) is therefore

$$\nu=\frac{d\ln|S_g|}{d\ln T}=\left\langle x\coth\frac x2\right\rangle-2, \tag{5}$$

where the brackets denote an average weighted with the integrand of $J$.

For screened deformation coupling $\nu\to6$ as $T\to0$. In the opposite limit of integral (3), $q$ is cut off at $2k_F$ and $q_z$ by $|Z|^2$. Then $x\to0$, $x\coth(x/2)\to2$ and $\nu\to0$. So $|S_g|/T^3$ first rises and finally falls, and it has a maximum where $\nu=3$, that is, where $\langle x\coth(x/2)\rangle=5$.

The mean $\langle q\rangle/2k_F$, taken with the same weight, shows how close the active phonons are to the in-plane cutoff.

## Illustration: a model silicon (100) MOSFET

Two compiled values for silicon enter: $C_{11}=$ 165.64 GPa (Oses 2018) and the static dielectric constant 11.7 (Ioffe Institute, 300 K).

All other parameters of the model are assumed:

- mass $m=$ 0.19 $m_e$ and 2 occupied valleys, so $g=$ 4;
- density $\rho=$ 2300 kg/m³, coupling $\Xi=$ 9 eV and path $\Lambda=$ 1 mm;
- mean electron depth 3 nm and oxide dielectric constant 4.

The sheet density is set to 4 × 10¹² cm⁻².

The model uses $v=\sqrt{C_{11}/\rho}=$ 8490 m/s in all directions. It follows that

- $k_F=\sqrt{4\pi n/g}=$ 0.354 nm⁻¹ and $q_s=$ 1.83 nm⁻¹;
- $T_*=$ 46.0 K and $C=$ 0.0337 V/K;
- $v/v_F=$ 0.0393, and $k_BT/\varepsilon_F=$ 0.0376 at 11 K.

Numerical integration of $J$ and of the averages gives:

| $T$ (K) | $-S_g$ (V/K) | $\nu$ | $\langle q\rangle/2k_F$ |
|---|---|---|---|
| 2 | 1.69 × 10⁻⁷ | 5.87 | 0.310 |
| 7 | 1.67 × 10⁻⁴ | 3.90 | 0.810 |
| 9 | 3.92 × 10⁻⁴ | 2.92 | 0.845 |
| 11 | 6.56 × 10⁻⁴ | 2.24 | 0.862 |

At 2 K the full integral is 0.822 times the limiting law (4).

The exponent is above 3 at 7 K and below 3 at 11 K, so the model's $|S_g|/T^3$ has a maximum between these temperatures. At both ends of this interval the mean in-plane wave vector exceeds seven tenths of $2k_F$.

At 9 K, relation (2) turns the thermopower into an acoustic mobility:

$$\mu_{ac}=\frac{v\Lambda}{|S_g|T}$$

Its value in the model is 2410 m²/(V s). The drag thermopower of this model is thus **$S_g=-$3.92 × 10⁻⁴ V/K at 9 K**. It is proportional to the assumed $\Lambda$ and to the square of the assumed $\Xi$.